# Mobility Extraction in a Back-Gated Channel with a Floating Top Gate

## Problem

A few-layer black-phosphorus flake serves as the hole channel of a transistor. It has length $L=20\ \mu$m, width $W=10\ \mu$m and area $A=LW$. It lies on 300 nm of SiO$_2$ (relative permittivity 3.9) above a conducting silicon back gate. A metal top gate covers the whole channel across 30 nm of a hafnia-like oxide (relative permittivity 19.5). Its contact pad, a square of side 100 µm, rests directly on the SiO$_2$. The top gate is left unconnected.

At 300 K, with a drain bias of magnitude $V_D=50$ mV and the back gate 3.0 V beyond threshold, the current changes by 1.496 µA per volt of back-gate voltage. This slope comes from a model transistor with a known hole mobility, which the extraction should recover. The usual formula is

$$
\mu=\frac{L}{W}\,\frac{g_m}{C\,V_D},\qquad g_m=\frac{dI}{dV_b},
$$

where $C$ is the capacitance per channel area through which the back gate controls the channel charge.

1. Find the correct $C$ when the top gate floats.
2. By what factor is the mobility wrong if $C$ is taken as the direct capacitance between back gate and channel?
3. Find both mobilities, and determine how leakage, stray capacitance, incomplete coverage and the properties of the channel change the factor.

**Conventions.** The three conductors are the channel $c$, back gate $b$ and top gate $t$. Their mutual capacitances $C_{cb}$, $C_{ct}$ and $C_{tb}$ are all divided by the channel area, including that of the pad. Treating each oxide as a parallel-plate capacitor gives

$$
C_{cb}=\frac{3.9\,\varepsilon_0}{300\ \text{nm}}=11.51\ \text{nF/cm}^2,\qquad
C_{ct}=\frac{19.5\,\varepsilon_0}{30\ \text{nm}}=575.5\ \text{nF/cm}^2 .
$$

The pad has the same oxide beneath it as the channel, but a larger area:

$$
C_{tb}=C_{cb}\,\frac{(100\ \mu\text{m})^2}{20\times10\ \mu\text{m}^2}=50\,C_{cb}=575.5\ \text{nF/cm}^2 .
$$

Thus the top gate couples to the channel with $50\,C_{cb}$ and, separately, to the back gate with $50\,C_{cb}$.

## First estimate by scaling

The back gate can act directly, through $C_{cb}$, or indirectly, by moving the potential of the top gate. The two couplings of the top gate are of the same size, so its potential should follow the back gate by a fraction of order one. The indirect charge per volt is then of order $C_{ct}=50\,C_{cb}$, much more than the direct charge.

The measured slope is proportional to the total charge per volt. Dividing it by $C_{cb}$ alone should therefore overestimate the mobility by a factor of order 50. Scaling does not fix the fraction by which the top gate follows, so a numerical factor of order one remains open.

## Exact solution of the capacitance model

### Charge in the channel

In terms of mutual capacitances, the charge per area on the channel is

$$
\rho_c=C_{cb}(V_c-V_b)+C_{ct}(V_c-V_t).
$$

A hole channel turns on at negative gate voltage. I therefore use reversed potentials $v=-V$, so that a positive $v_b$ attracts holes. With the channel at $V_c=0$,

$$
\rho_c=C_{cb}v_b+C_{ct}v_t .
$$

Part of this charge may be immobile, and work-function differences add constant offsets. These two contributions are collected in a constant $q_0$. Interface traps whose charge follows the Fermi level are not constant and are left out. The mobile charge above threshold is then

$$
q=C_{cb}v_b+C_{ct}v_t-q_0. \tag{1}
$$

The charge per channel area on the top gate is

$$
\rho_t=C_{ct}(V_t-V_c)+C_{tb}(V_t-V_b)
=-\left[C_{ct}v_t+C_{tb}(v_t-v_b)\right].
$$

An isolated conductor keeps its charge. Writing $Q_0=-\rho_t$ for the constant in reversed sign,

$$
(C_{ct}+C_{tb})v_t=C_{tb}v_b+Q_0
\quad\Rightarrow\quad
v_t=\frac{C_{tb}v_b+Q_0}{C_{ct}+C_{tb}} . \tag{2}
$$

For equal couplings $dv_t/dv_b=1/2$: the floating gate follows half of the back-gate voltage. Inserting (2) into (1) gives

$$
q=\left[C_{cb}+\frac{C_{ct}C_{tb}}{C_{ct}+C_{tb}}\right]v_b
+\frac{C_{ct}Q_0}{C_{ct}+C_{tb}}-q_0 .
$$

The last two terms do not depend on $v_b$. They move the threshold and leave the slope unchanged. Hence

$$
C_{\rm eff}=\frac{dq}{dv_b}=C_{cb}+\frac{C_{ct}C_{tb}}{C_{ct}+C_{tb}} . \tag{3}
$$

This is the direct capacitor in parallel with two capacitors in series. For the device,

$$
\frac{C_{\rm eff}}{C_{cb}}=1+\frac{50\times50}{50+50}=26,
\qquad C_{\rm eff}=299.3\ \text{nF/cm}^2 .
$$

Equation (3) was tested against a two-dimensional field solution with unequal couplings. The mutual capacitances computed with all three potentials fixed, $C_{cb}=9.228$, $C_{ct}=179.171$ and $C_{tb}=17.783$ in units of $\varepsilon_0$ per depth, give 25.405 by (3). A direct solution, with the top gate represented as a neutral and very highly polarizable strip, gives the same 25.405. These are values on a coarse grid with two cells across the top oxide. An eightfold refinement moves them to about 8.6, 168, 18.0 and 24.8, so the test confirms the form of (3) and not the digits. The number 25.405 is a capacitance; the ratio $C_{\rm eff}/C_{cb}$ of this test geometry is below 3, and the closeness to 26 is accidental.

### From charge to mobility

Let $\sigma(q)$ be the sheet conductivity. The charge falls along the channel by $(C_{cb}+C_{ct})V_D$. When this is small compared with $C_{\rm eff}$ times the overdrive (here about 3%), $q$ is nearly uniform along the channel and

$$
I=\frac{W}{L}\,\sigma(q)V_D,\qquad
g_m=\frac{W}{L}V_D\,\frac{d\sigma}{dq}\,C_{\rm eff}. \tag{4}
$$

The field-effect mobility is $\mu=d\sigma/dq$. If the mobility is independent of density, $\sigma=\mu q$ and this is the ordinary mobility; otherwise it is a differential one. Dividing the slope by the wrong capacitance gives

$$
\mu_{\rm naive}=\frac{L}{W}\frac{g_m}{C_{cb}V_D}
=\frac{C_{\rm eff}}{C_{cb}}\,\mu=26\,\mu . \tag{5}
$$

For the stated slope, with $L/W=2$,

$$
\mu_{\rm naive}=\frac{2\times1.496\times10^{-6}}{11.51\times10^{-9}\times0.05}
\approx5200\ \text{cm}^2/\text{Vs},
$$

$$
\mu=\frac{2\times1.496\times10^{-6}}{299.3\times10^{-9}\times0.05}
\approx200\ \text{cm}^2/\text{Vs}.
$$

The second value is the mobility put into the model transistor. The hole density is wrong by the same factor, in the opposite direction: $C_{\rm eff}\times3.0\ \text{V}/e=5.6\times10^{12}$ cm$^{-2}$, whereas $C_{cb}$ would give $0.22\times10^{12}$ cm$^{-2}$.

### Effect of finite drain bias

The simulated slope gives a ratio of 26.001, and the small excess can be derived. Let $u(x)$ be the reversed channel potential, running from 0 at the source to $V_D$ at the drain. The local charge falls with $u$ at the rate $C_{cb}+C_{ct}=51\,C_{cb}$, about a mid-channel value close to $26\,C_{cb}v_b$, with $v_b$ now measured from threshold. For constant mobility, current continuity makes $dx$ proportional to $q\,du$, so the length average of $u$ is

$$
\bar u=\frac{\int_0^{V_D}u\,q\,du}{\int_0^{V_D}q\,du}
\simeq\frac{V_D}{2}-\frac{51}{26}\,\frac{V_D^2}{12\,v_b}.
$$

Here $\int_0^{V_D}u(u-V_D/2)\,du=V_D^3/12$ was used. The floating gate responds to this average: $C_{ct}\bar u$ is added to the numerator of (2). The extra contribution to the ratio is therefore

$$
50\times\frac12\times\frac{d\bar u}{dv_b}
\simeq25\times\frac{51}{26\times12}\left(\frac{0.05}{3.0}\right)^2\approx0.001 .
$$

### Grounding, stray capacitance and leakage

If the top gate is held at ground, $v_t$ is constant and (1) gives $dq/dv_b=C_{cb}$: the factor is 1, and for a channel treated as a metal plate the usual formula is correct. If it is tied to the back gate, $v_t=v_b$ and the factor is $1+50=51$. The floating gate lies between these cases.

A stray capacitance $C_p$ from the top gate to ground, also per channel area, adds $C_pv_t$ to the charge balance. Equation (2) then has the denominator $C_{ct}+C_{tb}+C_p$, and

$$
\frac{C_{\rm eff}}{C_{cb}}=1+\frac{C_{ct}C_{tb}}{C_{cb}(C_{ct}+C_{tb}+C_p)} .
$$

The total direct capacitance $AC_{cb}$ is only 23.0 fF. A stray 0.1 pF therefore lowers the factor to 25.0. An overlap of the top gate with source and drain of 1 µm each is such a stray: it amounts to 115 fF and gives 24.8. A probe and cable of 30 pF amount to about 1300 times $AC_{cb}$ and lower it to $1+2500/(100+1300)\approx2.8$. A top gate connected to an otherwise open cable is thus far from the ideal floating gate.

Leakage acts in time. Let a resistance $R$ connect the top gate to the channel, and let the back gate be ramped at a constant rate $r$ from equilibrium, with $v_t(0)=0$. With $C_\Sigma=A(C_{ct}+C_{tb})=2.30$ pF,

$$
C_\Sigma\frac{dv_t}{dt}=AC_{tb}\,r-\frac{v_t}{R}.
$$

Differentiating once shows that $s=dv_t/dt$ obeys $C_\Sigma\,ds/dt=-s/R$. Its initial value is $s(0)=AC_{tb}r/C_\Sigma=r/2$. Hence $dv_t/dv_b=s/r=\tfrac12e^{-t/RC_\Sigma}$, and the factor at time $t$ is

$$
1+25\,e^{-t/RC_\Sigma}. \tag{6}
$$

With $R=10^{13}\ \Omega$ the time constant is 23 s, and at the end of a 10 s sweep the factor has fallen to $1+25e^{-10/23}\approx17.2$. To keep the loss at the end of the sweep to 1% of 26, the exponent may be at most $\ln(25/24.74)\approx0.0105$, which requires $R\geq4.2\times10^{14}\ \Omega$. At 1.5 V across the gate area this allows a leakage of only $1.8\times10^{-9}$ A/cm$^2$; an ohmic leakage of $10^{-8}$ or $10^{-7}$ A/cm$^2$ at 1.5 V lowers the factor at the end of the sweep to 24.6 or 15.0. A sweep much slower than $RC_\Sigma$ approaches the grounded result when the leakage goes to the channel. Leakage through the pad oxide to the back gate instead drives the factor towards 51. Equation (6) describes the first ramp only. If the ramp is reversed at time $T$, the leak to the channel adds to the falling slope, and a time $t'$ later the factor is $1+25\,(2-e^{-T/RC_\Sigma})\,e^{-t'/RC_\Sigma}$. For the 10 s sweep above it runs from 34.8 down to 22.9, and after a very slow sweep it starts at 51.

Tunnelling through the ideal top oxide is negligible here. The top gate moves by 1.5 V, so the oxide field is 0.5 MV/cm if it was zero at threshold. For a rough barrier of 2.0 eV and a tunnelling mass of $0.15\,m_e$, a semiclassical estimate for carriers at the Fermi level puts the fraction of gate charge that tunnels out in 10 s at roughly $10^{-45}$. At 300 K thermally excited carriers tunnelling near the top of the barrier dominate and raise the fraction to roughly $10^{-17}$, which is still negligible. This does not describe thermal emission over the barrier or conduction through defects; any such current must be included in $R$. The result is also limited to small back-gate voltages. With the same barrier and mass, the loss in 10 s reaches 1% when the back gate has moved about 12 V, and in a ramp of 0.3 V/s the factor falls to about 20 at 13 V and below 2 at 15 V. These voltages and the $10^{-17}$ take the free-electron mass for the supply of carriers from the gate. With $0.15\,m_e$ in the supply, as in the estimate of $10^{-45}$, the fraction is about $10^{-18}$, the 1% loss comes at about 12.7 V, and the factor is about 25 at 13 V and 5 at 15 V. The voltages also depend strongly on the rough barrier.

### Incomplete coverage

Suppose the top gate covers a fraction $f$ of the channel length, with the same threshold everywhere and with $C_{ct}$ now the capacitance per covered area. The charge balance contains $fC_{ct}$, so $dv_t/dv_b=C_{tb}/(fC_{ct}+C_{tb})$. The capacitance ratio in the covered part is

$$
F_c=1+\frac{50\times50}{50f+50},
$$

and in the uncovered part it is 1. The two parts are resistors in series, each with a resistance inversely proportional to its capacitance and to the overdrive. The apparent factor $F$ therefore obeys

$$
\frac1F=\frac{f}{F_c}+(1-f).
$$

For $f=0.9$, $F_c\approx27.3$ and $1/F\approx0.033+0.100$, so $F\approx7.5$. The uncovered tenth of the channel supplies three quarters of the resistance, because it has few holes. The fringe field at the edge of the top gate, ignored here, adds holes to the uncovered part and raises $F$ to between 7.8 and 7.9 for a single gap, and to about 8.2 if the uncovered tenth is split into two gaps, one at each contact. Equal thresholds are a special case. A uniform $q_0$ shifts the threshold by $q_0/(F_cC_{cb})$ under the gate but by $q_0/C_{cb}$ in the gap. At 3.0 V beyond the threshold of the covered part, a doping of $0.5$, $1$ or $2\times10^{12}$ holes per cm$^2$ gives $F\approx10$, 14 or 18, while a deficit of a little over $0.2\times10^{12}$ cm$^{-2}$ turns the gap off.

### Properties of the channel

So far the channel has been treated as a perfect metal plate. Adding holes also raises their Fermi level $E_F$, measured into the band, and this uses up gate voltage. With $v_b$ measured from the band edge,

$$
v_b=\frac{q}{C_{\rm eff}}+\frac{E_F}{e}
\quad\Rightarrow\quad
\frac{dv_b}{dq}=\frac1{C_{\rm eff}}+\frac1{C_q},\qquad C_q=e\,\frac{dq}{dE_F}.
$$

For one parabolic subband with two spin states, the density of states is $D=m_d/\pi\hbar^2$, where $m_d=\sqrt{m_1m_2}$. Rough masses of $0.15$ and $0.90\,m_e$ along the two in-plane axes give $m_d=0.367\,m_e$. Integrating the Fermi function over this constant density of states gives $q=eDk_BT\ln(1+e^{E_F/k_BT})$, and hence

$$
C_q=\frac{e^2D}{1+e^{-E_F/k_BT}} .
$$

At $5.6\times10^{12}$ cm$^{-2}$ the Fermi level is $1.13\,k_BT$ inside the band, so the holes are partly degenerate. Then $C_q=18.6\ \mu$F/cm$^2$, some sixty times $C_{\rm eff}$, and the factor falls only to 25.6. A lighter mass changes the statistics but hardly the factor: for $m_d=0.26\,m_e$ the values are $1.85\,k_BT$, $15.0\ \mu$F/cm$^2$ and 25.5.

The correction is much larger when the top gate is grounded. A shift of $E_F$ then acts against both oxides, $q=C_{cb}v_b-(C_{cb}+C_{ct})E_F/e$, so

$$
\frac{dq}{dv_b}=\frac{C_{cb}}{1+(C_{cb}+C_{ct})/C_q},\qquad C_{cb}+C_{ct}=0.59\ \mu\text{F/cm}^2 .
$$

At $0.22\times10^{12}$ cm$^{-2}$ the holes are nondegenerate and $C_q\approx1.3\ \mu$F/cm$^2$, so the factor is 0.69 instead of 1 at small drain bias, and about 0.61 at 50 mV when this is the density at the source. It reaches 0.97 only at $5.6\times10^{12}$ cm$^{-2}$, which through $C_{cb}$ alone takes about 80 V of overdrive. For the same reason the 30 pF probe gives about 2.0 to 2.5 rather than 2.8, depending on the drain bias and on how the threshold is defined.

The position of the holes matters more. If they lie 2 nm below the upper surface of a channel with out-of-plane permittivity 8, the layer adds $2/8=0.25$ nm to the ratio of thickness to permittivity, which is $30/19.5=1.54$ nm for the oxide. This reduces $C_{ct}/C_{cb}$ to $50\times1.54/1.79\approx43$, and the factor to $1+43\times50/93\approx24.1$. This treats the holes as a sheet. A self-consistent one-dimensional Schrödinger–Poisson estimate (hard walls, rough out-of-plane mass $0.28\,m_e$, no exchange) puts the centroid 1.3 nm deep in a 2.6 nm flake and 2.0 nm deep in a 5 nm flake, with factors of 24.7 and 24.3 that already include the shift of the Fermi level.

Anisotropy enters the mobility itself. In a long strip no current flows sideways, so the resistivity along the strip counts. At an angle $\theta$ from the light-mass axis,

$$
\frac1{\mu(\theta)}=\frac{\cos^2\theta}{\mu_1}+\frac{\sin^2\theta}{\mu_2}.
$$

For a common relaxation time $\mu_1/\mu_2=6$, and a misalignment of $10^\circ$ lowers the mobility to 0.87 of $\mu_1$. Both extractions inherit this change, so their ratio is unaffected. With $L/W=2$ the long-strip formula overstates the loss: the contacts short the transverse field, and the multiplier is about 0.93. A common relaxation time is a simplification, and real flakes show a smaller anisotropy; for $\mu_1/\mu_2=2$ the long-strip multiplier is 0.97.

Contact resistance also lowers both extracted values. If a gate-independent $R_c$ is in series with a channel resistance $R_{\rm ch}\propto1/v_b$, then

$$
\frac{dI}{dv_b}=\frac{V_D}{(R_{\rm ch}+R_c)^2}\,\frac{R_{\rm ch}}{v_b},
$$

whereas the slope without contacts is $V_D/(R_{\rm ch}v_b)$. The ratio is $[R_{\rm ch}/(R_{\rm ch}+R_c)]^2$. With $R_{\rm ch}=11.14$ kΩ and a rough $R_c=1.00$ kΩ for both contacts, it is 0.84. The naive mobility is then about 22 times the true one, although the two extractions still differ by 26.

### The model beside a real device

The oxide thicknesses, pad size and masses are rough typical values for a laboratory transistor of this kind, and 200 cm$^2$/Vs is a plausible room-temperature hole mobility. The naive 5200 cm$^2$/Vs is far above the few hundred to about a thousand usual for flakes on oxide; values of several thousand belong to encapsulated devices. The oxide fields at 3.0 V, 0.5 MV/cm above the channel and 0.1 MV/cm below it if both vanish at threshold, are well under rough breakdown strengths of 4 and 10 MV/cm. An ideally floating gate would reach 4 MV/cm at a back-gate swing of 24 V, so the factor 26 does not apply to sweeps of tens of volts. Fringing at the long channel edges, estimated as one oxide thickness per edge, would add 6% to $C_{cb}$. The factor becomes 26.06 if the slope is still divided by the parallel-plate $C_{cb}$, but falls to $26.06/1.06\approx24.6$ if it is divided by the actual direct capacitance, fringing included. The 6% applies to a channel without a top gate. The top gate screens the edges and reduces the addition to about 3% if it ends flush with the channel and to about 0.4% if it overhangs by 1 µm. Fringing at the pad adds about 1% to $C_{tb}$ and by itself raises the factor to about 26.15. With the parallel-plate $C_{cb}$ as divisor, each of these shifts of the factor is below 1%. The lead from the pad to the gate, left out of $C_{tb}$, can matter more: lying on the SiO$_2$, a lead of $5\times100\ \mu$m$^2$ adds 5% to $C_{tb}$ and raises the factor to 26.6, and one twice as long raises it to 27.2. The assumptions whose failure matters most are isolation and full coverage: the 30 pF probe moves the factor to 2.8, and a 10% gap in coverage moves it to 7.5 if the thresholds are equal, or to about 14 for a doping of $10^{12}$ holes per cm$^2$. These corrections were computed one at a time and should not simply be multiplied together.

The remedy is to ground the top gate and use $C_{cb}$, provided that the whole channel is above threshold and holds enough holes that $C_q\gg C_{cb}+C_{ct}$. At 3.0 V of overdrive the second condition fails: $C_{cb}$ then underestimates the mobility by about 20% or more, and, with $C_q$ as the only correction, the ratio of floating to grounded slope exceeds 30 rather than being 26. At small drain bias it is about 32 with the threshold at the band edge, 46 with the threshold taken from the local tangent and 68 with the threshold set at $10^{10}$ cm$^{-2}$. The other corrections lower the ratio again: the 32 becomes 27 with the 1.00 kΩ contacts, 29 with the 2 nm hole depth and 25 with both. Interface traps of density $D_{it}$ add $e^2D_{it}$, 0.16 µF/cm$^2$ per $10^{12}$ eV$^{-1}$cm$^{-2}$, to $C_{cb}+C_{ct}$ in this condition. The ratio of slopes measures $C_{\rm eff}/C_{cb}$ only if this condition holds, the mobility is independent of density and the contacts are negligible. At equal overdrive and very small drain bias the two hole densities differ 26-fold in the metal-plate model, and with $C_q$ included by about 13 to 90, depending on how the threshold is defined, so a density-dependent mobility would alter the ratio of slopes. At 50 mV the grounded channel is far from uniform: in the metal-plate model its charge, $C_{cb}(v_b-51u)$, falls from 3.0 V to 0.45 V times $C_{cb}$ between source and drain.

## Comparison of the estimate with the solution

Scaling gave a factor of order 50; the capacitance model gives 26. The estimate identified the dominant path but let the top gate follow the back gate completely. It follows by one half, which reduces the indirect part from 50 to 25, and the direct path adds 1.

The size of this discrepancy can be found for any pair of couplings. Let $C_<$ be the smaller and $C_>$ the larger of $C_{ct}$ and $C_{tb}$. The indirect term is

$$
\frac{C_<C_>}{C_<+C_>}=\frac{C_<}{1+C_</C_>} .
$$

Since $0<C_</C_>\leq1$, it lies between $C_</2$ and $C_<$. Without stray capacitance or leakage, estimating the indirect path by its weaker link is therefore never wrong by more than a factor of two, and the error is largest for equal couplings, as here. For a very large pad, $C_{tb}\gg C_{ct}$, the top gate follows the back gate almost fully and the factor approaches 51. For a very small pad, $C_{tb}\ll C_{ct}$, the top gate stays close to the channel potential and the indirect term approaches $C_{tb}$. The error in the mobility then disappears only when $C_{tb}$ is small compared with $C_{cb}$; being small compared with $C_{ct}$ is not enough. In the metal-plate model the drain bias must also be small: even for a vanishing pad the gate follows $\bar u$, and at 50 mV and 3.0 V the factor is still 1.07. With $C_q$ included this excess nearly disappears, and the factor is 0.99 at small bias and 1.00 at 50 mV.

The comparison also shows why the wording of the coupling matters. If a total of $50\,C_{cb}$ were shared equally, each link would be $25\,C_{cb}$ and the factor would be $1+25/2=13.5$. The 26-fold error belongs to a top gate with fifty times the direct capacitance to the channel and, separately, fifty times to the back gate. The numerical output below lists the main values used here.

## Calculated quantities

```
Channel length, width: 20, 10 um
Pad side: 100 um
Back, top oxide thickness: 300, 30 nm
Back, top relative permittivity: 3.9, 19.5
Overdrive: 3.0 V; drain bias: 50 mV
Temperature: 300 K
Direct capacitance C_cb: 11.51 nF/cm2
Top-channel capacitance C_ct: 575.5 nF/cm2
Pad capacitance C_tb per channel area: 575.5 nF/cm2
C_ct/C_cb, C_tb/C_cb: 50.0, 50.0
Effective capacitance C_eff: 299.3 nF/cm2
C_eff/C_cb: 26.00
Total C_cb: 23.0 fF
Total C_ct + C_tb: 2.30 pF
Field test C_cb, C_ct, C_tb: 9.228, 179.171, 17.783 eps0 per depth
Field test C_eff direct, reduced: 25.4052, 25.4052 eps0 per depth
Assumed true mobility: 200 cm2/Vs
Simulated transconductance: 1.496 uA/V
Correctly extracted mobility: 200.0 cm2/Vs
Naively extracted mobility: 5200 cm2/Vs
Simulated overestimate: 26.001
Overestimate with density-dependent mobility: 26.00
Factor, top gate grounded: 1.00
Factor, top gate tied to back gate: 51.00
Factor, fifty shared equally: 13.50
Hole density, correct: 5.60e12 cm^-2
Hole density, naive: 0.216e12 cm^-2
Top-gate potential magnitude: 1.50 V
Top-oxide field: 0.50 MV/cm (rough strength 4)
Back-oxide field: 0.10 MV/cm (rough strength 10)
Tunnel barrier, mass: 2.0 eV, 0.15 m_e
log10 fraction of gate charge tunnelled in sweep: -45
Sweep time: 10 s
Final factor with 1e+13 ohm leakage: 17.2
Leakage resistance for 1% factor loss: 4.2e+14 ohm
Factor with 0.1 pF stray: 24.96
Factor with 30 pF probe: 2.78
Factor at 90% channel coverage: 7.52
Fringing estimate: 6% of C_cb; factor 26.06
Hole masses: 0.15, 0.90 m_e; density-of-states mass 0.367 m_e
Fermi level into band: 29.3 meV = 1.13 kT
Quantum capacitance: 18.6 uF/cm2
Factor with quantum capacitance: 25.59
Hole depth, channel permittivity: 2 nm, 8
Factor with hole-layer depth: 24.12
Channel resistance: 11.14 kohm
Both contacts: 1.00 kohm
Transconductance multiplier from contacts: 0.842
Mobility ratio light/heavy axis: 6.0
Mobility multiplier at 10 deg from light axis: 0.869
```
